# Induction and dispersion at second order: unique split and sign: verification in Python

```python
# Result under test: for two systems A, B in non-degenerate ground states,
# a coupling V splits uniquely as V = c + vA + vB + W, where vA, vB have zero
# ground-state mean and W has zero partial mean over either ground state.
# The second-order energy is the sum of those of vA and vB (induction) and of
# W (dispersion). Dispersion is never positive, and for dipole coupling of
# real molecules it is strictly negative in every orientation.
# Symbols: mu = dipole operator, T = dipole tensor (1 - 3nn)/R^3,
# omega = excitation energies, alpha = polarizability. Atomic units.
import numpy as np
from scipy.linalg import solve_sylvester
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, mcscf

rng = np.random.default_rng(7)
MICRO = 1e6


def e2_spectrum(h0, v, lam, level=0):
    """Second-order energy from exact eigenvalues at several strengths."""
    def energy(s):
        return np.linalg.eigvalsh(h0 + s * v)[level]
    e0 = energy(0.0)

    def curvature(s):
        return (energy(s) + energy(-s) - 2 * e0) / (2 * s * s)
    return (4 * curvature(lam) - curvature(2 * lam)) / 3


# ---------- general complex model: existence and additivity of the split
def random_hermitian(n):
    x = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return x + x.conj().T


nA, nB = 4, 5
wA = np.array([0.0, 1.0, 1.7, 2.5])
wB = np.array([0.0, 0.8, 1.3, 2.1, 3.0])
UA = np.linalg.eigh(random_hermitian(nA))[1]
UB = np.linalg.eigh(random_hermitian(nB))[1]
HA = (UA * wA) @ UA.conj().T
HB = (UB * wB) @ UB.conj().T
IA, IB = np.eye(nA), np.eye(nB)
H0 = np.kron(HA, IB) + np.kron(IA, HB)
V = random_hermitian(nA * nB)
V /= np.linalg.norm(V, 2)
gA, gB = UA[:, 0], UB[:, 0]
V4 = V.reshape(nA, nB, nA, nB)
mean_on_A = np.einsum('b,abcd,d->ac', gB.conj(), V4, gB)
mean_on_B = np.einsum('a,abcd,c->bd', gA.conj(), V4, gA)
c = (gA.conj() @ mean_on_A @ gA).real
VA = np.kron(mean_on_A - c * IA, IB)
VB = np.kron(IA, mean_on_B - c * IB)
W = V - c * np.eye(nA * nB) - VA - VB
eV, eA, eB, eW = [e2_spectrum(H0, x, 0.01) for x in (V, VA, VB, W)]
assert abs(eV - eA - eB - eW) < 1e-6
amp = (np.kron(UA, UB).conj().T @ V @ np.kron(gA, gB)).reshape(nA, nB)
sum_A = -np.sum(abs(amp[1:, 0])**2 / wA[1:])
sum_B = -np.sum(abs(amp[0, 1:])**2 / wB[1:])
sum_W = -np.sum(abs(amp[1:, 1:])**2 / (wA[1:, None] + wB[None, 1:]))
assert np.allclose([eA, eB, eW], [sum_A, sum_B, sum_W], atol=1e-6)
assert max(eA, eB, eW) < 0


def excess(s):
    """Failure of additivity when s*vA is moved from W into vA."""
    return (e2_spectrum(H0, (1 + s) * VA, 0.01) + eB
            + e2_spectrum(H0, W - s * VA, 0.01) - eV)


excess_half, excess_lump = excess(0.5), excess(-1.0)
assert abs(excess_half - 1.5 * eA) < 1e-5 and abs(excess_half) > 1e-4
assert abs(excess_lump) < 1e-5   # additive, but W then carries a mean field

# ---------- uniqueness: the defining conditions have full column rank
p, q = 3, 2
a0, b0 = rng.normal(size=p), rng.normal(size=q)
a0, b0 = a0 / np.linalg.norm(a0), b0 / np.linalg.norm(b0)


def conditions(x, with_partial_means):
    const, rest = x[0], x[1:]
    va = rest[:p * p].reshape(p, p)
    vb = rest[p * p:p * p + q * q].reshape(q, q)
    w = rest[p * p + q * q:].reshape(p * q, p * q)
    total = (const * np.eye(p * q) + np.kron(va, np.eye(q))
             + np.kron(np.eye(p), vb) + w)
    out = [total.ravel(), [a0 @ va @ a0], [b0 @ vb @ b0]]
    if with_partial_means:
        w4 = w.reshape(p, q, p, q)
        out.append(np.einsum('b,abcd,d->ac', b0, w4, b0).ravel())
        out.append(np.einsum('a,abcd,c->bd', a0, w4, a0).ravel())
    return np.concatenate(out)


unknowns = 1 + p * p + q * q + (p * q)**2
rank_full, rank_less = [np.linalg.matrix_rank(np.array(
    [conditions(e, flag) for e in np.eye(unknowns)]).T)
    for flag in (True, False)]
assert rank_full == unknowns and rank_less < unknowns

# ---------- two-level systems: an excited partner can reverse the sign
gap_A, gap_B, coupling = 0.4, 0.3, 0.001
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
h_two = np.diag([0.0, gap_B, gap_A, gap_A + gap_B])
v_two = coupling * np.kron(sx, sx)
two_ground = e2_spectrum(h_two, v_two, 1.0)
two_excited = e2_spectrum(h_two, v_two, 1.0, level=2)
assert np.isclose(two_ground, -coupling**2 / (gap_A + gap_B), rtol=1e-5)
assert np.isclose(two_excited, coupling**2 / (gap_A - gap_B), rtol=1e-5)
assert two_ground < 0 < two_excited

# ---------- LiH: frozen-core full CI, two valence electrons, singlets
bond, R = 3.0, 20.0
mol = gto.M(atom=[['Li', (0, 0, 0)], ['H', (0, 0, bond)]], unit='Bohr',
            basis='def2-tzvp', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
core, act = mf.mo_coeff[:, :1], mf.mo_coeff[:, 1:]
n = act.shape[1]
dm_core = 2 * core @ core.T
v_core = np.asarray(mf.get_veff(mol, dm_core))
hcore = mf.get_hcore()
h1 = act.T @ (hcore + v_core) @ act
eri = ao2mo.restore(1, ao2mo.kernel(mol, act), n)
one = np.eye(n)
h_pair = (np.kron(h1, one) + np.kron(one, h1)
          + eri.transpose(0, 2, 1, 3).reshape(n * n, n * n))
e_core = mol.energy_nuc() + np.sum(dm_core * (hcore + 0.5 * v_core))
columns = []
for i in range(n):
    for j in range(i, n):
        x = np.zeros((n, n))
        x[i, j] += 1.0
        x[j, i] += 1.0
        columns.append((x / np.linalg.norm(x)).ravel())
S = np.array(columns).T
H_ci = S.T @ h_pair @ S
r_ao = mol.intor('int1e_r')
nuclear = mol.atom_charges() @ mol.atom_coords()
mu_ci = []
for k in range(3):
    d = act.T @ r_ao[k] @ act
    const = nuclear[k] - np.sum(dm_core * r_ao[k])
    mu_ci.append(const * np.eye(S.shape[1])
                 - S.T @ (np.kron(d, one) + np.kron(one, d)) @ S)
mu_ci = np.array(mu_ci)
levels, vec = np.linalg.eigh(H_ci)
e_lih = levels[0] + e_core
e_check = mcscf.CASCI(mf, n, 2).kernel()[0]
assert abs(e_lih - e_check) < 1e-6
mu = np.array([vec.T @ m @ vec for m in mu_ci])
omega = levels[1:] - levels[0]
assert omega[0] > 1e-3           # non-degenerate ground state
mu0, trans = mu[:, 0, 0], mu[:, 0, 1:]
cov = np.array([[(mu[i] @ mu[j])[0, 0] - mu0[i] * mu0[j]
                 for j in range(3)] for i in range(3)])
cov_eigs = np.linalg.eigvalsh(cov)
assert cov_eigs[0] > 0.01

products = (trans[:, None, :] * trans[None, :, :]).reshape(9, -1)
D = (products @ (1 / (omega[:, None] + omega[None, :]))
     @ products.T).reshape(3, 3, 3, 3)
T_lab = np.diag([1.0, 1.0, -2.0]) / R**3


def rotation(theta, phi):
    ct, st, cp, sp = np.cos(theta), np.sin(theta), np.cos(phi), np.sin(phi)
    ry = np.array([[ct, 0, st], [0, 1, 0], [-st, 0, ct]])
    rz = np.array([[cp, -sp, 0], [sp, cp, 0], [0, 0, 1]])
    return rz @ ry


def body_tensor(deg_A, deg_B, deg_phi):
    """Dipole tensor between the molecule-fixed frames of A and B."""
    ta, tb, ph = np.radians([deg_A, deg_B, deg_phi])
    return rotation(ta, 0.0).T @ T_lab @ rotation(tb, ph)


def dispersion(t):
    return -np.einsum('ik,jl,ijkl->', t, t, D)


def parts(t, moments, freq):
    ind_A = -np.sum((moments.T @ (t @ mu0))**2 / freq)
    ind_B = -np.sum((moments.T @ (t.T @ mu0))**2 / freq)
    pair = moments.T @ t @ moments
    disp = -np.sum(pair**2 / (freq[:, None] + freq[None, :]))
    return ind_A, ind_B, disp


# eigenvalues of the coupled pair in a truncated product space
t_gen = body_tensor(40, 70, 50)
keep = 25
small = mu[:, :keep, :keep]
h_small = np.diag(levels[:keep] - levels[0])
unit = np.eye(keep)
h_dimer = np.kron(h_small, unit) + np.kron(unit, h_small)
v_dimer = sum(t_gen[i, k] * np.kron(small[i], small[k])
              for i in range(3) for k in range(3))
trunc_exact = e2_spectrum(h_dimer, v_dimer, 1.0)
trunc_sum = sum(parts(t_gen, trans[:, :keep - 1], omega[:keep - 1]))
assert np.isclose(trunc_exact, trunc_sum, rtol=1e-4)

# induction as the response to the static field of the partner
field_on_A = -t_gen @ mu0
v_field = -np.einsum('i,iab->ab', field_on_A, mu_ci)
ind_field = e2_spectrum(H_ci - levels[0] * np.eye(len(levels)), v_field, 1.0)
ind_gen, _, disp_gen = parts(t_gen, trans, omega)
alpha0 = 2 * (trans / omega) @ trans.T
assert np.isclose(ind_field, ind_gen, rtol=1e-4)
assert np.isclose(ind_field, -0.5 * field_on_A @ alpha0 @ field_on_A,
                  rtol=1e-4)

# dispersion from a linear solve that uses no excited eigenstates
g = vec[:, 0]
u = np.array([m @ g - (g @ m @ g) * g for m in mu_ci])
source = u.T @ t_gen @ u
shifted = H_ci - levels[0] * np.eye(len(g)) + np.outer(g, g)
disp_solve = -np.sum(source * solve_sylvester(shifted, shifted, source))
assert np.isclose(disp_solve, disp_gen, rtol=1e-7)
assert np.isclose(np.sum(source**2), np.trace(t_gen @ cov @ t_gen.T @ cov),
                  rtol=1e-8)

# dispersion from polarizabilities at imaginary frequency
nodes, weights = np.polynomial.legendre.leggauss(80)
freqs = 0.3 * (1 + nodes) / (1 - nodes)
weights = weights * 0.6 / (1 - nodes)**2
alphas = np.array([(trans * (2 * omega / (omega**2 + f * f))) @ trans.T
                   for f in freqs])
disp_freq = -sum(w * np.trace(a @ t_gen @ a @ t_gen.T)
                 for w, a in zip(weights, alphas)) / (2 * np.pi)
assert np.isclose(disp_freq, disp_gen, rtol=1e-6)
eigs = np.linalg.eigvalsh(alphas)
k_min = weights @ eigs[:, 0]**2 / (2 * np.pi)
k_max = weights @ eigs[:, -1]**2 / (2 * np.pi)
weakest, strongest = -6 * k_min / R**6, -6 * k_max / R**6

# scan over orientations against the orientation-independent bounds
scan = []
for deg_A in range(0, 181, 15):
    for deg_B in range(0, 181, 15):
        for deg_phi in range(0, 181, 30):
            t = body_tensor(deg_A, deg_B, deg_phi)
            e = dispersion(t)
            gap_bound = np.trace(t @ cov @ t.T @ cov) / (2 * omega[0])
            assert strongest * (1 + 1e-6) <= e <= weakest * (1 - 1e-6) < 0
            assert -e <= gap_bound
            scan.append(e)
scan = np.array(scan)

# line dipoles: only the axial transition moments are kept
t_tee = body_tensor(0, 90, 0)
axial = trans * np.array([[0.0], [0.0], [1.0]])
line_tee = parts(t_tee, axial, omega)[2]
assert abs(line_tee) < 1e-20 and dispersion(t_tee) < -1e-8

print('GENERAL MODEL (energies in model units)')
print(f'E2 of V, exact eigenvalues    {eV:.6f}')
print(f'E2 of vA, vB, W               {eA:.6f} {eB:.6f} {eW:.6f}')
print(f'sum of the three              {eA + eB + eW:.6f}')
print(f'excess, half of vA moved      {excess_half:.6f}')
print(f'excess size, vA put into W    {abs(excess_lump):.1e}')
print(f'unknowns, rank of conditions  {unknowns} {rank_full}')
print(f'rank without partial means    {rank_less}')
print('TWO-LEVEL SYSTEMS')
print(f'gaps A, B; coupling (hartree) {gap_A} {gap_B} {coupling}')
print(f'E2 both ground (microhartree) {two_ground * MICRO:.4f}')
print(f'E2 A excited (microhartree)   {two_excited * MICRO:.4f}')
print('LiH PAIR, frozen-core full CI / def2-TZVP')
print(f'bond length, separation (bohr) {bond} {R}')
print(f'singlet states per molecule   {len(levels)}')
print(f'LiH energy (hartree)          {e_lih:.6f}')
print(f'dipole along Li->H (a.u.)     {mu0[2]:.4f}')
print(f'lowest singlet gap (hartree)  {omega[0]:.5f}')
print(f'static alpha perp, par (a.u.) {alpha0[0, 0]:.3f} {alpha0[2, 2]:.3f}')
print(f'covariance perp, par (a.u.)   {cov[0, 0]:.4f} {cov[2, 2]:.4f}')
print('Energies in microhartree; angles thetaA thetaB phi in degrees')
print('angles: first order | ind A | ind B | disp | E2')
for angles in [(0, 0, 0), (0, 180, 0), (90, 90, 0), (90, 90, 90),
               (0, 90, 0), (40, 70, 50)]:
    t = body_tensor(*angles)
    ia, ib, ed = parts(t, trans, omega)
    assert max(ia, ib, ed) < 0
    first = mu0 @ t @ mu0 * MICRO + 0.0
    first = 0.0 if abs(first) < 1e-6 else first
    print(f'{angles}: {first:.2f} | {ia * MICRO:.4f} | {ib * MICRO:.4f}'
          f' | {ed * MICRO:.4f} | {(ia + ib + ed) * MICRO:.4f}')
print('Checks at angles (40, 70, 50), microhartree')
print(f'E2, {keep} states each: eigenvalues {trunc_exact * MICRO:.5f}')
print(f'E2, {keep} states each: sum         {trunc_sum * MICRO:.5f}')
print(f'induction of A, static field    {ind_field * MICRO:.5f}')
print(f'dispersion, sum over states     {disp_gen * MICRO:.6f}')
print(f'dispersion, linear solve        {disp_solve * MICRO:.6f}')
print(f'dispersion, frequency integral  {disp_freq * MICRO:.6f}')
gap_gen = -np.trace(t_gen @ cov @ t_gen.T @ cov) / (2 * omega[0])
print(f'lower limit from lowest gap     {gap_gen * MICRO:.6f}')
print('Orientation scan, dispersion in microhartree')
print(f'number of orientations          {len(scan)}')
print(f'k_min, k_max (a.u.)             {k_min:.4f} {k_max:.4f}')
print(f'weakest found, bound            {scan.max() * MICRO:.4f}'
      f' {weakest * MICRO:.4f}')
print(f'strongest found, bound          {scan.min() * MICRO:.4f}'
      f' {strongest * MICRO:.4f}')
print(f'line dipoles at (0, 90, 0), size {abs(line_tee) * MICRO:.4f}')
to_eV = physical_constants['Hartree energy in eV'][0]
print(f'weakest, strongest found (micro-eV) {scan.max() * to_eV * MICRO:.2f}'
      f' {scan.min() * to_eV * MICRO:.2f}')
print('all good')
```

Printed output:

```
GENERAL MODEL (energies in model units)
E2 of V, exact eigenvalues    -0.111244
E2 of vA, vB, W               -0.005463 -0.038194 -0.067587
sum of the three              -0.111244
excess, half of vA moved      -0.008195
excess size, vA put into W    5.0e-11
unknowns, rank of conditions  50 50
rank without partial means    38
TWO-LEVEL SYSTEMS
gaps A, B; coupling (hartree) 0.4 0.3 0.001
E2 both ground (microhartree) -1.4286
E2 A excited (microhartree)   10.0000
LiH PAIR, frozen-core full CI / def2-TZVP
bond length, separation (bohr) 3.0 20.0
singlet states per molecule   190
LiH energy (hartree)          -8.012721
dipole along Li->H (a.u.)     -2.2719
lowest singlet gap (hartree)  0.12839
static alpha perp, par (a.u.) 26.158 24.445
covariance perp, par (a.u.)   2.6613 3.0179
Energies in microhartree; angles thetaA thetaB phi in degrees
angles: first order | ind A | ind B | disp | E2
(0, 0, 0): -1290.33 | -3.9427 | -3.9427 | -1.4189 | -9.3044
(0, 180, 0): 1290.33 | -3.9427 | -3.9427 | -1.4189 | -9.3044
(90, 90, 0): 645.16 | -0.9857 | -0.9857 | -1.4335 | -3.4049
(90, 90, 90): 0.00 | -1.0548 | -1.0548 | -1.4295 | -3.5391
(0, 90, 0): 0.00 | -1.0548 | -4.2191 | -1.4163 | -6.6901
(40, 70, 50): -87.58 | -1.4236 | -2.9104 | -1.4203 | -5.7543
Checks at angles (40, 70, 50), microhartree
E2, 25 states each: eigenvalues -5.60227
E2, 25 states each: sum         -5.60227
induction of A, static field    -1.42365
dispersion, sum over states     -1.420289
dispersion, linear solve        -1.420289
dispersion, frequency integral  -1.420289
lower limit from lowest gap     -2.823266
Orientation scan, dispersion in microhartree
number of orientations          1183
k_min, k_max (a.u.)             13.7124 16.6611
weakest found, bound            -1.4159 -1.2855
strongest found, bound          -1.4335 -1.5620
line dipoles at (0, 90, 0), size 0.0000
weakest, strongest found (micro-eV) -38.53 -39.01
all good
```
